**Drude's Lorenz number: cancelling errors and the thermopower**

The program compares classical and degenerate free-electron values of the Lorenz number $L=\kappa/(\sigma T)$ and the thermopower $S$, where $\kappa$ and $\sigma$ are the thermal and electrical conductivities and $T$ is the temperature. A simulation of a one-speed classical gas reproduces the textbook estimates $L=\tfrac32(k_B/e)^2$ and $S=-k_B/(2e)$ within 2%, for random and for equal collision intervals. It assumes, as the estimate of $S$ does, that equal numbers of electrons arrive from the hot and the cold side, so it doesn't confirm that $S$ independently. In a gas of uniform density with speeds set at the last collision, more electrons arrive from the hot side, and the thermal drift is twice as large. For a model metal with a Fermi energy of 0.3 hartree, the heat capacity is found by numerical differentiation at fixed density, and $L$ and $S$ from the linearised Boltzmann transport equation with Fermi-Dirac occupations, at zero current. The program asserts that the classical heat capacity is $3T_F/(\pi^2T)$ times the quantum value, and the classical squared speed $3T/(2T_F)$ times the quantum value, where $T_F$ is the Fermi temperature. At 300 K and 100 K these errors differ threefold, while their product stays at 0.456, or 0.912 once the conductivity is halved by mistake. The classical thermopower is 96 times the kinetic estimate with the quantum heat capacity at 300 K, and 32 times the Boltzmann value for constant relaxation time. At the eight degeneracies computed for constant relaxation time, $L$ lies between $\tfrac52$ and $\tfrac{\pi^2}{3}$ in units of $(k_B/e)^2$, to the printed precision.

## Program and output

```python
"""Drude's Lorenz number: two cancelling errors and a factor-two slip.

Result under test, for free electrons with elastic scattering:
  one-speed classical gas   L = 3/2 (k_B/e)^2, doubled to 3 by halving sigma
  degenerate electron gas   L = pi^2/3 (k_B/e)^2
  heat capacity, classical/quantum   3 T_F/(pi^2 T)
  squared speed, classical/quantum   3 T/(2 T_F)
The thermopower estimate S = -c_v/(3 n e) keeps the first error in full.

Hartree units (e = m = hbar = 1). kt is k_B T, mu the chemical potential,
k the wave number (equal to the speed), tau the relaxation time, and r the
exponent in tau ~ energy**r. L is in (k_B/e)^2 and S in k_B/e internally.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.special import expit

PI = np.pi
HARTREE = constants.physical_constants["Hartree energy"][0]
KB = constants.k / HARTREE
KB_OVER_E = constants.k / constants.e
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def close(value, expected, rel):
    return abs(value - expected) <= rel * abs(expected)


def states(mu, kt):
    """Wave numbers and quadrature weights, including both spins."""
    edges = [0.0]
    if mu > 40 * kt:
        edges.append(np.sqrt(2 * (mu - 40 * kt)))
    edges.append(np.sqrt(2 * (max(mu, 0.0) + 40 * kt)))
    k_parts, w_parts = [], []
    for low, high in zip(edges[:-1], edges[1:]):
        k_part = 0.5 * (high - low) * NODES + 0.5 * (high + low)
        k_parts.append(k_part)
        w_parts.append(0.5 * (high - low) * WEIGHTS * k_part**2 / PI**2)
    return np.concatenate(k_parts), np.concatenate(w_parts)


def occupation(energy, mu, kt):
    return expit((mu - energy) / kt)


def density_and_energy(mu, kt):
    k, w = states(mu, kt)
    energy = k**2 / 2
    filled = w * occupation(energy, mu, kt)
    return filled.sum(), (filled * energy).sum()


def occupation_slopes(energy, mu, kt):
    """Derivatives with respect to mu and kt, by central differences."""
    h = 1e-4 * kt
    by_mu = (occupation(energy, mu + h, kt)
             - occupation(energy, mu - h, kt)) / (2 * h)
    by_kt = (occupation(energy, mu, kt + h)
             - occupation(energy, mu, kt - h)) / (2 * h)
    return by_mu, by_kt


def transport(mu, kt, r):
    """Conductivity, thermopower and Lorenz number at zero current."""
    k, w = states(mu, kt)
    energy = k**2 / 2
    by_mu, by_kt = occupation_slopes(energy, mu, kt)
    flow = w * k**2 / 3 * energy**r
    conductivity = (flow * by_mu).sum()
    thermopower = -(flow * by_kt).sum() / conductivity
    heat = (flow * (energy - mu) * (by_kt + thermopower * by_mu)).sum()
    return conductivity, thermopower, heat / (conductivity * kt)


def simulate(intervals, rng):
    """One-speed classical gas, k_B T = 1, unit density and field force.

    Electrons keep the speed and energy set at their last collision.
    Opposite directions are paired with equal weight. This reduces noise, but
    it also assumes equal numbers arriving from the hot and the cold side.
    """
    collisions = np.concatenate(([0.0], np.cumsum(intervals)))
    times = np.sort(rng.uniform(0, collisions[-1], 400000))
    last = np.searchsorted(collisions, times, side="right") - 1
    age = times - collisions[last]
    cosine = rng.uniform(-1, 1, age.size)
    gradient = 1e-3
    shift = gradient * np.sqrt(3.0) * cosine * age
    t_from_left, t_from_right = 1 - shift, 1 + shift
    heat_flux = np.mean(np.sqrt(3.0) * cosine * 0.5
                        * (1.5 * t_from_left - 1.5 * t_from_right))
    thermal_drift = np.mean(cosine * 0.5 * (np.sqrt(3 * t_from_left)
                                            - np.sqrt(3 * t_from_right)))
    field_drift = np.mean(age)
    lorenz = -heat_flux / gradient / field_drift
    thermopower = thermal_drift / gradient / field_drift
    return field_drift, lorenz, thermopower


# Collision statistics: the mean age is common to charge and heat flow.
rng = np.random.default_rng(12345)
random_gas = simulate(rng.exponential(1.0, 1000000), rng)
regular_gas = simulate(np.ones(1000000), rng)
assert close(random_gas[0], 1.0, 0.02)
assert close(regular_gas[0], 0.5, 0.02)
for gas in (random_gas, regular_gas):
    # Two percent allows for sampling noise.
    assert close(gas[1], 1.5, 0.02)
    assert close(gas[2], -0.5, 0.02)
print("Simulated collisions, mean interval tau")
for name, gas in (("random", random_gas), ("equal", regular_gas)):
    print(f"{name} intervals: mean age = {gas[0]:.3f} tau")
    print(f"  L = {gas[1]:.3f} (k_B/e)^2, S = {gas[2]:.3f} k_B/e")

# Model metal.
fermi_energy = 0.3
density = (2 * fermi_energy)**1.5 / (3 * PI**2)
print(f"Fermi energy = {fermi_energy:.3f} hartree")
print(f"electron density = {density:.5f} bohr^-3")
print(f"Fermi temperature = {fermi_energy / KB:.0f} K")


def mu_at(kt):
    return brentq(lambda mu: density_and_energy(mu, kt)[0] / density - 1,
                  0.95 * fermi_energy, 1.05 * fermi_energy,
                  xtol=1e-16, rtol=1e-15)


drude_lorenz = 2 * 1.5
for temperature in (300.0, 100.0):
    kt = KB * temperature
    x = kt / fermi_energy
    mu = mu_at(kt)
    warm, cool = 1.1 * kt, 0.9 * kt
    energy_change = (density_and_energy(mu_at(warm), warm)[1]
                     - density_and_energy(mu_at(cool), cool)[1])
    heat_capacity = energy_change / (warm - cool) / density
    k, w = states(mu, kt)
    energy = k**2 / 2
    by_kt = occupation_slopes(energy, mu, kt)[1]
    heat_weight = w * (energy - mu) * by_kt
    speed_squared = (heat_weight * k**2).sum() / heat_weight.sum()
    capacity_error = 1.5 / heat_capacity
    speed_error = 3 * kt / speed_squared
    product = capacity_error * speed_error
    sigma, seebeck, lorenz = transport(mu, kt, 0.0)
    seebeck_inverse = transport(mu, kt, -1.0)[1]
    kinetic_lorenz = heat_capacity * speed_squared / (3 * kt)
    kinetic_seebeck = -heat_capacity / 3

    # Tolerances allow for corrections of order (T/T_F)^2.
    assert close(heat_capacity, PI**2 / 2 * x, 1e-3)
    assert close(speed_squared, 2 * fermi_energy, 1e-3)
    assert close(capacity_error, 3 / (PI**2 * x), 1e-3)
    assert close(speed_error, 1.5 * x, 1e-3)
    assert close(product, 9 / (2 * PI**2), 1e-3)
    assert close(sigma, density, 1e-6)
    assert close(lorenz, PI**2 / 3, 1e-3)
    assert close(kinetic_lorenz, lorenz, 1e-3)
    assert close(drude_lorenz / lorenz, 9 / PI**2, 1e-3)
    for r in (0.0, -0.5, -1.0):
        mott = -PI**2 / 3 * (1.5 + r) * x
        assert close(transport(mu, kt, r)[1], mott, 1e-3)
        assert close(transport(mu, kt, r)[2], PI**2 / 3, 1e-3)
    assert close(seebeck_inverse, kinetic_seebeck, 1e-3)

    print(f"--- T = {temperature:.0f} K ---")
    print(f"k_B T = {kt:.4e} hartree, T/T_F = {x:.4e}")
    print(f"c_v per electron: classical 1.5, quantum {heat_capacity:.5f} k_B")
    print(f"v^2: classical {3 * kt:.4e}, quantum {speed_squared:.4f} a.u.")
    print(f"heat capacity, classical/quantum = {capacity_error:.2f}")
    print(f"squared speed, classical/quantum = {speed_error:.4e}")
    print(f"product of the two errors = {product:.4f}")
    print(f"product with the slip = {2 * product:.4f}")
    print(f"Boltzmann L = {lorenz:.4f} (k_B/e)^2")
    micro = 1e6 * KB_OVER_E
    print(f"S, classical estimate = {-0.5 * micro:.2f} microvolt/K")
    print(f"S, estimate, quantum c_v = {kinetic_seebeck * micro:.3f} microvolt/K")
    print(f"S, Boltzmann, constant tau = {seebeck * micro:.3f} microvolt/K")
    print(f"classical S / estimate with quantum c_v = {-0.5 / kinetic_seebeck:.1f}")
    print(f"classical S / Boltzmann S = {-0.5 / seebeck:.1f}")

# The order of magnitude of L survives at every degeneracy.
print("--- Boltzmann L from dilute to degenerate, constant tau ---")
for eta in (-10.0, -2.0, 0.0, 2.0, 5.0, 10.0, 20.0, 40.0):
    value = transport(eta, 1.0, 0.0)[2]
    assert 2.4999 < value < PI**2 / 3
    print(f"mu/(k_B T) = {eta:.0f}: L = {value:.4f} (k_B/e)^2")
classical_tau = transport(-10.0, 1.0, 0.0)[2]
classical_path = transport(-10.0, 1.0, -0.5)[2]
assert close(classical_tau, 2.5, 1e-3)
assert close(classical_path, 2.0, 1e-3)
print(f"dilute, constant mean free path: L = {classical_path:.4f} (k_B/e)^2")

print("--- Lorenz numbers in SI units ---")
unit = KB_OVER_E**2
print(f"(k_B/e)^2 = {unit:.4e} W ohm/K^2")
print(f"classical, consistent = {1.5 * unit:.3e} W ohm/K^2")
print(f"classical with slip = {drude_lorenz * unit:.3e} W ohm/K^2")
print(f"degenerate gas = {PI**2 / 3 * unit:.3e} W ohm/K^2")
print("no test failed")
```

Printed output:

```
Simulated collisions, mean interval tau
random intervals: mean age = 1.001 tau
  L = 1.504 (k_B/e)^2, S = -0.501 k_B/e
equal intervals: mean age = 0.501 tau
  L = 1.502 (k_B/e)^2, S = -0.501 k_B/e
Fermi energy = 0.300 hartree
electron density = 0.01570 bohr^-3
Fermi temperature = 94733 K
--- T = 300 K ---
k_B T = 9.5004e-04 hartree, T/T_F = 3.1668e-03
c_v per electron: classical 1.5, quantum 0.01563 k_B
v^2: classical 2.8501e-03, quantum 0.6000 a.u.
heat capacity, classical/quantum = 95.99
squared speed, classical/quantum = 4.7499e-03
product of the two errors = 0.4559
product with the slip = 0.9119
Boltzmann L = 3.2898 (k_B/e)^2
S, classical estimate = -43.09 microvolt/K
S, estimate, quantum c_v = -0.449 microvolt/K
S, Boltzmann, constant tau = -1.347 microvolt/K
classical S / estimate with quantum c_v = 96.0
classical S / Boltzmann S = 32.0
--- T = 100 K ---
k_B T = 3.1668e-04 hartree, T/T_F = 1.0556e-03
c_v per electron: classical 1.5, quantum 0.00521 k_B
v^2: classical 9.5004e-04, quantum 0.6000 a.u.
heat capacity, classical/quantum = 287.95
squared speed, classical/quantum = 1.5834e-03
product of the two errors = 0.4559
product with the slip = 0.9119
Boltzmann L = 3.2899 (k_B/e)^2
S, classical estimate = -43.09 microvolt/K
S, estimate, quantum c_v = -0.150 microvolt/K
S, Boltzmann, constant tau = -0.449 microvolt/K
classical S / estimate with quantum c_v = 288.0
classical S / Boltzmann S = 96.0
--- Boltzmann L from dilute to degenerate, constant tau ---
mu/(k_B T) = -10: L = 2.5000 (k_B/e)^2
mu/(k_B T) = -2: L = 2.5141 (k_B/e)^2
mu/(k_B T) = 0: L = 2.5788 (k_B/e)^2
mu/(k_B T) = 2: L = 2.7443 (k_B/e)^2
mu/(k_B T) = 5: L = 3.0024 (k_B/e)^2
mu/(k_B T) = 10: L = 3.1873 (k_B/e)^2
mu/(k_B T) = 20: L = 3.2621 (k_B/e)^2
mu/(k_B T) = 40: L = 3.2828 (k_B/e)^2
dilute, constant mean free path: L = 2.0000 (k_B/e)^2
--- Lorenz numbers in SI units ---
(k_B/e)^2 = 7.4258e-09 W ohm/K^2
classical, consistent = 1.114e-08 W ohm/K^2
classical with slip = 2.228e-08 W ohm/K^2
degenerate gas = 2.443e-08 W ohm/K^2
no test failed
```
